# Lorenz ratio of one heated lead in inelastic cotunnelling: a numerical check

```python
"""
Lorenz ratio of one heated lead of a metallic single-electron transistor,
inelastic cotunnelling deep in Coulomb blockade.

Result under test:  L_hot / L_0 = 9/5 + (6/5) G_L/G_R,  L_0 = pi^2 k^2/(3 e^2)
  9/5            : events that carry one electron from lead to lead
  (6/5) G_L/G_R  : events in which the heated lead L swaps electrons with the
                   island, moving heat but no net charge
G_L, G_R : bare junction conductances (L is the heated lead)
E_add, E_rem : cost of adding / removing one island electron
S = 1/E_add + 1/E_rem
Island and lead R stay at the base temperature T.
In the tests hbar = e = k = 1 and T = 1; the example is in SI and eV.
An event takes e1 (lead) -> e2 (island) and e3 (island) -> e4 (lead).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

pi = np.pi


def filled(energy, temp=1.0, mu=0.0):
    return expit(-(energy - mu) / temp)


def empty(energy, temp=1.0, mu=0.0):
    return expit((energy - mu) / temp)


# ---------- second-order amplitude from Fock-space matrices ----------
def fock_amplitude(e1, e2, e3, charging, gate, t12, t13, t42, t43):
    """Orbitals: 0 lead (e1), 1 island (e2), 2 island (e3), 3 lead (e4)."""
    e4 = e1 + e3 - e2
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for site in range(4):
        op = np.eye(1)
        for j in range(4):
            op = np.kron(op, sign if j < site else lower if j == site else one)
        ops.append(op)
    number = [op.T @ op for op in ops]
    excess = number[1] + number[2] - (1 + gate) * np.eye(16)
    h0 = sum(e * n for e, n in zip((e1, e2, e3, e4), number))
    h0 = np.diag(h0 + charging * excess @ excess)
    hop = sum(t * ops[a].T @ ops[b] for t, a, b in
              ((t12, 1, 0), (t13, 2, 0), (t42, 1, 3), (t43, 2, 3)))
    hop = hop + hop.T
    vacuum = np.zeros(16)
    vacuum[0] = 1.0
    start = ops[0].T @ ops[2].T @ vacuum
    end = ops[1].T @ ops[3].T @ vacuum
    middle = hop @ start
    reached = np.abs(middle) > 1e-14
    energy_start = start @ (h0 * start)
    middle[reached] /= energy_start - h0[reached]
    return abs(end @ hop @ middle)


for gate in (0.0, 0.2):
    charging, e1, e2, e3 = 3.0, 0.25, 0.11, -0.3
    x = e1 - e2
    e_add, e_rem = charging * (1 - 2 * gate), charging * (1 + 2 * gate)
    found = fock_amplitude(e1, e2, e3, charging, gate, 0.7, 0.4, 0.9, 1.3)
    assert abs(found - 0.7 * 1.3 * (1 / (e_add - x) + 1 / (e_rem + x))) < 1e-12


# ---------- flows by direct summation over all four Fermi functions ----------
def flows(temp_L=1.0, mu_L=0.0, curvature=0.0, step=0.6):
    """Per unit rate prefactor: net electrons L->R, heat out of L and heat into R
    (lead-to-lead events), heat out of L (same-lead events).
    curvature = (T/E)^2 switches on the first energy dependence of |M|^2."""
    half = int(round(42 / step))
    axis = step * np.arange(-half, half + 1)
    a, b, c = axis[:, None, None], axis[None, :, None], axis[None, None, :]
    d = a - b + c
    island = empty(b) * filled(c) * (1 + 2 * curvature * (a - b) ** 2)
    out_L, into_L = filled(a, temp_L, mu_L), empty(d, temp_L, mu_L)
    forward = island * out_L * empty(d)
    backward = island * filled(a) * into_L
    same = island * out_L * into_L
    return step ** 3 * np.array([
        np.sum(forward - backward),
        np.sum((a - mu_L) * forward - (d - mu_L) * backward),
        np.sum(d * forward - a * backward),
        np.sum((a - d) * same)])


def slopes(curvature=0.0, step=0.6):
    d = 1e-3
    by_temp = (flows(1 + d, 0, curvature, step) - flows(1 - d, 0, curvature, step)) / (2 * d)
    by_mu = (flows(1, d, curvature, step) - flows(1, -d, curvature, step)) / (2 * d)
    return by_temp, by_mu


by_temp, by_mu = slopes()
assert abs(by_mu[0] / (2 * pi**2 / 3) - 1) < 1e-5
assert abs(by_temp[1] / (2 * pi**4 / 5) - 1) < 1e-5
assert abs(by_temp[2] / (2 * pi**4 / 15) - 1) < 1e-5
assert abs(by_temp[3] / (4 * pi**4 / 15) - 1) < 1e-5
assert abs(by_temp[0]) < 1e-7 and abs(by_mu[1]) < 1e-5   # no thermoelectric term
coarse_temp, coarse_mu = slopes(step=0.8)
assert np.allclose(coarse_temp, by_temp, atol=1e-5)
assert np.allclose(coarse_mu, by_mu, atol=1e-5)

# phase-space kernel at one lead energy
axis = 0.5 * np.arange(-90, 91)
for energy in (-2.0, 1.3):
    b, c = axis[:, None], axis[None, :]
    kernel = 0.25 * np.sum(empty(b) * filled(c) * empty(energy - b + c))
    assert abs(kernel / (0.5 * (energy**2 + pi**2) * empty(energy)) - 1) < 1e-8


# closed forms for a finite temperature difference
def heat_cross(hot, base):
    return (7 * pi**4 / 120 * (hot**4 - base**4)
            + pi**4 / 12 * base**2 * (hot**2 - base**2))


def heat_same(hot, base):
    return pi**4 / 15 * (hot**4 - base**4)


for hot in (0.7, 1.4):
    direct = flows(hot)
    assert abs(direct[1] / heat_cross(hot, 1) - 1) < 1e-5
    assert abs(direct[3] / heat_same(hot, 1) - 1) < 1e-5


# ---------- normalisation and Lorenz ratio from tunnelling strengths ----------
def ohmic(strength):
    """Junction conductance from golden-rule rates, forward minus backward."""
    d = 1e-3
    net = filled(axis, 1, d) * empty(axis) - filled(axis) * empty(axis, 1, d)
    return 2 * pi * strength * 0.5 * np.sum(net) / d


charging_test = 50.0
S_test = fock_amplitude(0, 0, 0, charging_test, 0.1, 1, 1, 1, 1)
for w_L, w_R in ((1e-3, 1e-3), (1e-3, 4e-3), (2e-3, 5e-4), (1e-5, 1e-2)):
    g_L, g_R = ohmic(w_L), ohmic(w_R)
    conductance = 2 * pi * S_test**2 * w_L * w_R * by_mu[0]
    assert abs(conductance / (pi / 3 * g_L * g_R * S_test**2) - 1) < 1e-5
    heat = 2 * pi * S_test**2 * (w_L * w_R * by_temp[1] + w_L**2 * by_temp[3])
    ratio = heat / conductance / (pi**2 / 3)
    assert abs(ratio / (9 / 5 + 6 / 5 * g_L / g_R) - 1) < 1e-5

# elastic cotunnelling: random island couplings leave (1/E_add + 1/E_rem)/spacing
rng = np.random.default_rng(5)
spacing_test, E1, E2 = 0.02, 1.0, 1.5
xi = spacing_test * (np.arange(2500) + 0.5)
paths = np.concatenate([1 / (E1 + xi), -1 / (E2 + xi)])
total = np.array([np.sum(rng.normal(size=5000) * rng.normal(size=5000) * paths)
                  for _ in range(3000)])
# statistical error about 3 percent, cut-off of the level sum about 2 percent
assert abs(np.mean(total**2) * spacing_test / (1 / E1 + 1 / E2) - 1) < 0.15

# ---------- worked example: rough values of a normal-metal device ----------
k, hbar, e = const.k, const.hbar, const.e
E_eV, T, T_hot = 5e-4, 0.1, 0.11
R_L, R_R = 1.0e5, 5.0e4
size_nm = (1000.0, 100.0, 30.0)
density_nm3 = 100.0          # conduction electrons per nm^3, rough
phonon_coupling = 2e9        # W m^-3 K^-5, rough
electrode_ohm = 10.0         # resistance of lead and of island, rough

E = E_eV * e
G_L, G_R, S = 1 / R_L, 1 / R_R, 2 / E
A_LR = hbar * G_L * G_R * S**2 / (2 * pi * e**4)
A_LL = hbar * G_L**2 * S**2 / (2 * pi * e**4)
G = e**2 * A_LR * 2 * pi**2 / 3 * (k * T)**2
K_cross = A_LR * 2 * pi**4 / 5 * k**4 * T**3
K_same = A_LL * 4 * pi**4 / 15 * k**4 * T**3
K = K_cross + K_same
L0 = pi**2 * k**2 / (3 * e**2)
power = k**4 * (A_LR * heat_cross(T_hot, T) + A_LL * heat_same(T_hot, T))
t = k * T / E

# first correction in T/E (symmetric gate point)
c_temp, c_mu = slopes(curvature=t**2)
G_shift = c_mu[0] / by_mu[0] - 1
assert abs(G_shift / (8 * pi**2 / 5 * t**2) - 1) < 1e-3
rho = G_L / G_R
lorenz_corrected = (c_temp[1] + rho * c_temp[3]) / c_mu[0] / (pi**2 / 3)

# elastic part of the conductance, zero-dimensional island: an upper estimate for
# a long diffusive island with junctions at opposite ends; spacing is per spin
volume_nm3 = np.prod(size_nm)
k_F = (3 * pi**2 * density_nm3)**(1 / 3) * 1e9
dos_spin = const.m_e * k_F / (2 * pi**2 * hbar**2)
spacing = 1 / (dos_spin * volume_nm3 * 1e-27)
w_L, w_R = hbar * G_L / (2 * pi * e**2), hbar * G_R / (2 * pi * e**2)
G_elastic = 2 * e**2 * 2 * pi / hbar * (w_L / 2) * (w_R / 2) * S * spacing

# sequential tunnelling, island occupation held fixed (upper estimate)
line = np.arange(-60, 1 / t + 60, 0.25)
event = filled(line) * empty(line - 1 / t)
K_sequential = 2 * G_L / e**2 * k**2 * T * 0.25 * np.sum(line**2 * event)

# island overheating against its phonons
K_island = (A_LR + A_LL) * 4 * pi**4 / 15 * k**4 * T**3
K_phonon = 5 * phonon_coupling * volume_nm3 * 1e-27 * T**4

# heat carried by circuit noise through the junction capacitance
C_total = e**2 / (2 * E)
C_junction = C_total / 2
omega_T = k * T / hbar


def noise_integrand(y):
    impedance = 2 * electrode_ohm + 1 / (1j * y * omega_T * C_junction)
    return 4 * electrode_ohm**2 / abs(impedance)**2 * y**2 / (4 * np.sinh(y / 2)**2)


K_noise = k * omega_T / (2 * pi) * quad(noise_integrand, 1e-6, 60)[0]

print("TESTED COEFFICIENTS (direct four-Fermi sums, T = 1)")
print(f"charge slope / (2 pi^2/3)              {by_mu[0]/(2*pi**2/3):.6f}")
print(f"lead-to-lead heat slope / (2 pi^4/5)   {by_temp[1]/(2*pi**4/5):.6f}")
print(f"same-lead heat slope / (4 pi^4/15)     {by_temp[3]/(4*pi**4/15):.6f}")
print(f"Lorenz ratio, lead-to-lead events only {by_temp[1]/by_mu[0]/(pi**2/3):.4f} L_0")
print(f"share of that heat reaching lead R     {by_temp[2]/by_temp[1]:.4f}")
for r in (0.01, 0.1, 0.5, 1.0, 2.0):
    value = (by_temp[1] + r * by_temp[3]) / by_mu[0] / (pi**2 / 3)
    print(f"full Lorenz ratio at G_L/G_R = {r:<5}    {value:.4f} L_0")
print("EXAMPLE INPUTS (rough typical values)")
print(f"charging energy                        {E_eV:.1e} eV")
print(f"base temperature                       {T:.2f} K")
print(f"hot-lead temperature for the power     {T_hot:.2f} K")
print(f"junction resistance, heated side       {R_L:.1e} ohm")
print(f"junction resistance, other side        {R_R:.1e} ohm")
print(f"island size                            {size_nm[0]:.0f} x {size_nm[1]:.0f} x {size_nm[2]:.0f} nm")
print(f"conduction-electron density            {density_nm3:.0f} nm^-3")
print(f"electron-phonon coupling               {phonon_coupling:.1e} W m^-3 K^-5")
print(f"electrode resistance                   {electrode_ohm:.0f} ohm")
print("EXAMPLE RESULTS")
print(f"thermal energy kT                      {k*T/e:.3e} eV")
print(f"kT / charging energy                   {t:.5f}")
print(f"total island capacitance               {C_total:.3e} F")
print(f"L_0                                    {L0:.4e} W ohm K^-2")
print(f"cotunnelling conductance               {G:.3e} S")
print(f"heat conductance, lead-to-lead         {K_cross:.3e} W/K")
print(f"heat conductance, same-lead            {K_same:.3e} W/K")
print(f"heat conductance, total                {K:.3e} W/K")
print(f"the same total                         {K/e:.3e} eV/(s K)")
print(f"Lorenz ratio, this lead heated         {K/(G*T)/L0:.4f} L_0")
swap = (K_cross + K_same * (G_R / G_L)**2) / (G * T) / L0
print(f"Lorenz ratio, other lead heated        {swap:.4f} L_0")
print(f"power leaving the hot lead             {power:.3e} W")
print(f"power / linear estimate                {power/(K*(T_hot-T)):.4f}")
print("NEGLECTED EFFECTS")
print(f"finite kT/E: relative shift of G       {G_shift:.5f}")
print(f"finite kT/E: Lorenz ratio becomes      {lorenz_corrected:.4f} L_0")
print(f"island level spacing per spin          {spacing/e:.2e} eV")
print(f"elastic / inelastic G, upper estimate  {G_elastic/G:.2e}")
print(f"sequential / cotunnelling heat         {K_sequential/K:.1e}")
for name, g in (("heated", G_L), ("other ", G_R)):
    print(f"h G/(4 pi^2 e^2), {name} junction       {const.h*g/(4*pi**2*e**2):.4f}")
print(f"island phonon heat conductance         {K_phonon:.2e} W/K")
print(f"island warming / lead warming          {K_island/K_phonon:.2e}")
print(f"circuit-noise / cotunnelling heat      {K_noise/K:.1e}")
print("PASS")
```

Printed output:

```
TESTED COEFFICIENTS (direct four-Fermi sums, T = 1)
charge slope / (2 pi^2/3)              1.000000
lead-to-lead heat slope / (2 pi^4/5)   1.000001
same-lead heat slope / (4 pi^4/15)     1.000001
Lorenz ratio, lead-to-lead events only 1.8000 L_0
share of that heat reaching lead R     0.3333
full Lorenz ratio at G_L/G_R = 0.01     1.8120 L_0
full Lorenz ratio at G_L/G_R = 0.1      1.9200 L_0
full Lorenz ratio at G_L/G_R = 0.5      2.4000 L_0
full Lorenz ratio at G_L/G_R = 1.0      3.0000 L_0
full Lorenz ratio at G_L/G_R = 2.0      4.2000 L_0
EXAMPLE INPUTS (rough typical values)
charging energy                        5.0e-04 eV
base temperature                       0.10 K
hot-lead temperature for the power     0.11 K
junction resistance, heated side       1.0e+05 ohm
junction resistance, other side        5.0e+04 ohm
island size                            1000 x 100 x 30 nm
conduction-electron density            100 nm^-3
electron-phonon coupling               2.0e+09 W m^-3 K^-5
electrode resistance                   10 ohm
EXAMPLE RESULTS
thermal energy kT                      8.617e-06 eV
kT / charging energy                   0.01723
total island capacitance               1.602e-16 F
L_0                                    2.4430e-08 W ohm K^-2
cotunnelling conductance               1.022e-09 S
heat conductance, lead-to-lead         4.495e-18 W/K
heat conductance, same-lead            1.498e-18 W/K
heat conductance, total                5.994e-18 W/K
the same total                         3.741e+01 eV/(s K)
Lorenz ratio, this lead heated         2.4000 L_0
Lorenz ratio, other lead heated        4.2000 L_0
power leaving the hot lead             6.748e-20 W
power / linear estimate                1.1258
NEGLECTED EFFECTS
finite kT/E: relative shift of G       0.00469
finite kT/E: Lorenz ratio becomes      2.4108 L_0
island level spacing per spin          3.49e-08 eV
elastic / inelastic G, upper estimate  8.93e-03
sequential / cotunnelling heat         1.0e-17
h G/(4 pi^2 e^2), heated junction       0.0065
h G/(4 pi^2 e^2), other  junction       0.0131
island phonon heat conductance         3.00e-15 W/K
island warming / lead warming          1.50e-03
circuit-noise / cotunnelling heat      5.5e-05
PASS
```
